# Peak deficit of an ALD calorimeter with heat loss: limits and scaling

## Model and conventions

I consider a calorimeter that carries the growth surface during one precursor pulse of atomic layer deposition (ALD). I want to know how far its peak temperature rise falls short of the rise without heat loss, and which reading of the trace is free of that shortfall. My premises are these.

1. The sensor has one uniform temperature and a constant heat capacity $C$. It loses heat through a constant conductance $G$ to a bath at fixed temperature $T$, so its relaxation time is $\tau=C/G$. Its rise above the bath is $\Delta T$, with $\Delta T(0)=0$.
2. The precursor is an ideal Maxwellian gas of molecular mass $M$ at temperature $T$. Its pressure at the surface steps from zero to $p$ at $t=0$ and stays there unless I state a pulse length. The Hertz–Knudsen flux is $\Phi=p/\sqrt{2\pi Mk_BT}$.
3. The surface has area $A$ and $n$ sites per unit area, all free at $t=0$. A molecule that hits a free site reacts irreversibly with probability $S$, occupies that site and gives the sensor a heat $q>0$. Occupied sites do not react. Neither $S$ nor $q$ depends on coverage or on $\Delta T$.
4. No other heat source acts during the measurement, and the thermometer follows $\Delta T$ without lag.

The occupied fraction $\theta$ obeys $n\,d\theta/dt=S\Phi(1-\theta)$. Hence $\theta=1-e^{-kt}$, and the first-order rate and the heat released at saturation are

$$k=\frac{S\Phi}{n},\qquad Q=qnA .$$

The released power is $Q\,d\theta/dt$, so the heat balance reads

$$C\,\frac{d\Delta T}{dt}+G\,\Delta T=Qk\,e^{-kt}. \tag{1}$$

## Dimensional analysis

Equation (1) relates six quantities, $\Delta T$, $t$, $Q$, $C$, $k$ and $\tau$, built from the three dimensions energy, temperature and time. By the Buckingham theorem there are three independent dimensionless groups. I choose

$$u=\frac{C\,\Delta T}{Q},\qquad s=\frac{t}{\tau},\qquad r=k\tau=\frac{kC}{G}.$$

The temperature scale $Q/C$ is the final rise of a sensor without loss. In these variables (1) becomes

$$\frac{du}{ds}+u=r\,e^{-rs},\qquad u(0)=0. \tag{2}$$

Taking the maximum over time removes $s$. The peak rise must therefore have the form $\Delta T_m=(Q/C)\,f(r)$, and its time the form $t_m=\tau\,s_m(r)$. I define the peak deficit as $\delta=1-f$. Pressure, reaction probability, site density, heat capacity and conductance act on the deficit through the single group $r$.

## The trace and its peak

I multiply (2) by $e^{s}$ and integrate from zero:

$$u(s;r)=\frac{r}{r-1}\left(e^{-s}-e^{-rs}\right),\qquad u(s;1)=s\,e^{-s}. \tag{3}$$

The second form is the limit of the first as $r\to1$. The trace is positive for $s>0$ and vanishes at both ends. Its derivative is zero where $e^{-s}=re^{-rs}$, and this equation has one root, which is therefore the maximum. At that point (2) gives $u=re^{-rs_m}=e^{-s_m}$, so

$$s_m=\frac{\ln r}{r-1},\qquad f=e^{-s_m},\qquad \Delta T_m=\frac{Q}{C}\,r^{-1/(r-1)}. \tag{4}$$

To see the trend I write $s_m=\int_0^1 dy/[1+(r-1)y]$. The integrand decreases with $r$, so $f$ increases strictly, from 0 as $r\to0$ to 1 as $r\to\infty$. At $r=1$ the integral is 1 and $f=1/e$.

The deficit has two parts. At the peak the fraction $e^{-rs_m}=f/r$ of the heat has not yet been released. The fraction $f$ is stored in the sensor, and the remainder has gone to the bath:

$$\delta=\underbrace{f/r}_{\text{unreleased}}+\underbrace{1-f-f/r}_{\text{lost}}. \tag{5}$$

Substitution in (3) and (4) gives a reciprocity between fast and slow reactions:

$$u(s;r)=r\,u(rs;1/r),\qquad f(r)=r\,f(1/r). \tag{6}$$

With (6), an expansion at large $r$ supplies the one at small $r$. It also means that, at a given $C$, the parameter sets $(Q,k,\tau)$ and $(rQ,1/\tau,1/k)$ produce the same trace under a sustained pressure. The shape of that trace cannot tell me which of its two rates is the chemical one. I therefore take $G$ as known from a separate calibration, in which a constant heater power $P_0$ gives the steady rise $P_0/G$.

## The area

I integrate (1) from zero to a time $t_w$:

$$C\,\Delta T(t_w)+G\int_0^{t_w}\Delta T\,dt=Q\left(1-e^{-kt_w}\right). \tag{7}$$

As $t_w\to\infty$ the first term vanishes and the right side tends to $Q$. The area under the trace is then

$$I=\int_0^\infty\Delta T\,dt=\frac{Q}{G}=\frac{Q\tau}{C}\qquad\text{for every }k>0. \tag{8}$$

The estimate $C\,\Delta T_m$ of the heat is low by the factor $f(r)$, while the estimate $GI$ has no kinetic factor. The step from the heat balance to (8) uses constant $C$ and $G$, a rise that starts and ends at zero, and a finite total heat. It therefore holds for any time course of the heat release, whereas (4) needs the first-order law with constant $k$.

The rate reappears in the first moment of the trace. Multiplying (2) by $s$ and integrating by parts gives $-\int_0^\infty u\,ds+\int_0^\infty su\,ds=1/r$. Since $\int_0^\infty u\,ds=1$, the centroid in time is

$$\bar t=\tau+\frac1k .$$

With $C$ and $G$ known, I obtain $Q$ from the area and $k$ from the centroid.

## Three regimes of the rate ratio

### Fast reaction, $r\gg1$

With $\lambda=\ln r$, the geometric series gives $s_m=\lambda/r+\lambda/r^2+O(\lambda/r^3)$. I insert this in $f=1-s_m+s_m^2/2-\dots$ and collect powers of $1/r$:

$$f=1-\frac{\lambda}{r}+\frac{\lambda^2/2-\lambda}{r^2}+O\!\left(\frac{\lambda^3}{r^3}\right). \tag{9}$$

The sensor measures energy, and the leading deficit is $(\ln r)/r$. The logarithm enters through the peak time, $t_m=(\ln r)\,k^{-1}(1+1/r+\dots)$: the power has to decay by a factor of about $r$ before it equals the loss. By (5), the unreleased part is $1/r$ and the lost part is $(\lambda-1)/r$ at leading order. Their ratio grows as $\lambda-1$, so loss to the bath dominates the deficit as $r\to\infty$.

### Slow reaction, $r\ll1$

I put $\Lambda=\ln(1/r)$ and apply (6) to (9):

$$f=r\left[1-r\Lambda+r^2\left(\frac{\Lambda^2}{2}-\Lambda\right)+O(r^3\Lambda^3)\right]. \tag{10}$$

In dimensional form, $\Delta T_m\simeq(Qk/G)(1-r\Lambda)$. The heat capacity has dropped out of the leading term, and the sensor measures the initial power $Qk$. The peak comes at $t_m=\tau\Lambda(1+r+\dots)$. At that time the unreleased fraction is $f/r\simeq1-r\Lambda$ and the lost fraction is about $r(\Lambda-1)$. In this limit the deficit consists mainly of heat that the reaction has still to deliver.

### Matched rates, $r\approx1$

In terms of $\lambda$, the peak time is $s_m=\lambda/(e^\lambda-1)$, which is the generating function of the Bernoulli numbers. Its series gives

$$\ln f=-1+\frac{\lambda}{2}-\frac{\lambda^2}{12}+\frac{\lambda^4}{720}+O(\lambda^6). \tag{11}$$

Keeping terms through $\lambda^2$ and restoring dimensions, I find

$$\Delta T_m\simeq\frac{Q}{e}\sqrt{\frac{k}{CG}}\;e^{-\lambda^2/12},\qquad t_m\simeq\sqrt{\frac{\tau}{k}}\left(1-\frac{\lambda^2}{24}\right).$$

The second relation is the expansion of $t_m=\sqrt{\tau/k}\,(\lambda/2)/\sinh(\lambda/2)$. At the match, the peak is $1/e$ times the geometric mean of the two limiting heights $Q/C$ and $Qk/G$. Its time is the geometric mean of the two time constants.

The table compares (4) with the truncated forms. The outer form is $r(1-r\Lambda)$ for $r<1$ and $1-\lambda/r$ for $r>1$. The matched form is (11) through $\lambda^2$.

| $r$ | $f$ from (4) | Outer form | Matched form |
|---|---|---|---|
| 0.01 | 0.00955 | 0.00954 | 0.00628 |
| 0.1 | 0.0774 | 0.0770 | 0.0748 |
| 1 | 0.368 | – | 0.368 |
| 10 | 0.774 | 0.770 | 0.748 |
| 100 | 0.955 | 0.954 | 0.628 |

## Where the crossovers lie

The leading asymptotes $f=r$ and $f=1$ intersect at $r=1$. Monotonicity gives $1/e\le f<1$ for $r\ge1$, and (6) carries this over to $1/e\le f/r<1$ for $r\le1$. Together,

$$\frac1e\le\frac{f}{\min(1,r)}<1 .$$

The lower bound is reached at $r=1$, so matched rates are the point where the peak lies furthest, in ratio, below the nearer asymptote.

I locate the same crossover with the local exponent

$$\beta=\frac{d\ln f}{d\ln r}=\frac{r\ln r-r+1}{(r-1)^2}=\frac12-\frac{\sinh\lambda-\lambda}{4\sinh^2(\lambda/2)}. \tag{12}$$

The last term is odd in $\lambda$, so $\beta(r)+\beta(1/r)=1$. Since $f$ increases, $\beta$ is positive, and it follows that $0<\beta<1$. The sign of $\sinh\lambda-\lambda$ is that of $\lambda$, so $\beta$ passes through $1/2$ at $r=1$ and nowhere else. The limiting forms of (12) are $1-r(\Lambda-1)$ for a slow reaction, $1/2-\lambda/6$ near the match and $(\lambda-1)/r$ for a fast reaction.

Half of the loss-free height is reached later, at $r=2$, where (4) gives $f=1/2$. There the unreleased and lost parts in (5) are equal, each being $1/4$.

For a prescribed deficit $\delta$, the required ratio $r_\delta$ solves

$$\frac{\ln r_\delta}{r_\delta-1}=-\ln(1-\delta).$$

The root is unique because $s_m$ is monotonic. For small $\delta$ the equation reduces to $r_\delta\simeq(\ln r_\delta)/\delta$, so the requirement exceeds $1/\delta$ by a logarithmic factor. A deficit of 0.1 needs $r$ = 34.6, and a deficit of 0.01 needs $r$ = 645. By (6), the power reading $G\,\Delta T_m$ is within the same fractions of $Qk$ for $r$ below 0.0289 and 0.00155, respectively. The interval in which both readings are low by more than the fraction 0.1 spans 3.08 decades of $r$.

## Scaling with each physical parameter

I take the logarithmic differential of $\Delta T_m=(Q/C)f(kC/G)$:

$$d\ln\Delta T_m=d\ln Q+\beta\,d\ln k-(1-\beta)\,d\ln C-\beta\,d\ln G .$$

Then I insert $Q=qnA$ and $k\propto Sp/n$, varying one parameter at a time at fixed $T$ and $M$. The crossover in each row is the value that makes $r=1$.

| Parameter | Exponent of the peak | Peak at small values | Peak at large values | Crossover | Exponent of the area |
|---|---|---|---|---|---|
| $p$ | $\beta$ | $Qk/G\propto p$ | $Q/C$, constant | $n\sqrt{2\pi Mk_BT}/(S\tau)$ | 0 |
| $C$ | $\beta-1$ | $Qk/G$, constant | $Q/C\propto1/C$ | $G/k$ | 0 |
| $G$ | $-\beta$ | $Q/C$, constant | $Qk/G\propto1/G$ | $kC$ | $-1$ |
| $n$ | $1-\beta$ | $Q/C\propto n$ | $Qk/G$, constant | $S\Phi\tau$ | 1 |

Every entry $Q/C$ carries the leading correction factor $1-(\ln r)/r$ from (9). Every entry $Qk/G$ carries the factor $1-r\ln(1/r)$ from (10). The probability $S$ scales like $p$, within its bound $S\le1$, and $q$ multiplies peak and area alike without changing $r$. If $C$ and $G$ are both proportional to $A$, the sensor area cancels from $r$, from the peak and from $I$.

Two consequences follow from the table. First, for a slow reaction the peak tends to $qAS\Phi/G$, which does not contain the site density. Surfaces that differ in $n$ alone, and thus in the amount deposited per saturated pulse, give the same leading peak and different areas. Second, I can reduce the deficit by raising $C$ or by lowering $G$, but the effects on the signal are opposite. Raising $C$ lowers the peak, since $\beta-1<0$, and lowering $G$ raises it.

## Finite pulse length

I now return the pressure to zero at $t_d$, which adds the group $d=t_d/\tau$. Up to $s=d$ the trace is (3), and afterwards it decays as $u(d)\,e^{-(s-d)}$. The released heat is $Q(1-e^{-rd})$. The peak and the area become

$$\frac{C\,\Delta T_m}{Q}=\begin{cases}u(d;r),&d<s_m,\\ f(r),&d\ge s_m,\end{cases}\qquad I=\frac{Q}{G}\left(1-e^{-rd}\right). \tag{13}$$

The area still measures the heat that was released. For a long pulse it approaches $Q/G$ with the relative correction $e^{-rd}$, which is the fraction of sites left free.

For a short pulse, with $d\ll1$ and $rd\ll1$, I expand both the height and the released fraction:

$$u(d)=rd\left[1-\frac{(1+r)d}{2}+\frac{(1+r+r^2)d^2}{6}-\dots\right],$$

$$1-e^{-rd}=rd\left[1-\frac{rd}{2}+\frac{r^2d^2}{6}-\dots\right].$$

Their quotient is

$$\frac{u(d)}{1-e^{-rd}}=1-\frac d2+\frac{(2-r)\,d^2}{12}+\dots$$

Relative to the heat released, the leading deficit is $t_d/(2\tau)$ and does not contain $k$. The coverage reached by such a pulse is about $rd$, far from saturation.

The crossover in pulse length lies at $d=s_m$. Beyond it the peak stops growing, although the coverage at $d=s_m$ is $1-f/r$. This coverage is about $1-1/r$ for a fast reaction, $1-1/e$ at the match and about $r\Lambda$ for a slow reaction. A plateau of peak height against pulse length therefore does not establish that the surface is saturated. The area in (13) is proportional to the coverage at every pulse length.

## Finite integration window

A record that ends at $t_w\le t_d$ adds the group $w=t_w/\tau$. By (7), the fraction of $Q/G$ missing from the recorded area is

$$R(w)=u(w)+e^{-rw}=\frac{re^{-w}-e^{-rw}}{r-1}, \tag{14}$$

which becomes $(1+w)e^{-w}$ at $r=1$. Truncation thus brings back a dependence on $k$. I ask for $R=\eta$, with $\eta$ a fixed small tolerance.

For $r\gg1$ the second exponential in (14) decays faster than the first, leaving $R\simeq e^{-w}r/(r-1)$. For $r\ll1$ the roles are exchanged and $R\simeq e^{-rw}/(1-r)$. Taking logarithms gives

$$t_w\simeq\tau\left[\ln\frac1\eta+\frac1r\right]\quad(r\gg1),\qquad t_w\simeq\frac1k\left[\ln\frac1\eta+r\right]\quad(r\ll1).$$

In both limits the longer time constant sets the window, and the shorter one adds to it once. At the match the condition is $w=\ln(1/\eta)+\ln(1+w)$. If I add the stored heat $C\,\Delta T(t_w)$ to $G$ times the recorded area, as in (7), the missing fraction falls to $e^{-kt_w}$. The window needed is then $k^{-1}\ln(1/\eta)$ for every $\tau$.

## Numbers for a TiCl₄ pulse with matched rates

I take TiCl₄ with $M$ = 189.7 amu, a temperature of 500 K and a pulse length of 0.5 s. For the model surface I assume $n$ = 2 nm⁻², $S$ = 0.01, $q$ = 1 eV and $A$ = 1 mm². For the model sensor I assume $C$ = 1.0 × 10⁻⁶ J/K and $G$ = 2.0 × 10⁻⁵ W/K. All results below belong to this model system.

The relaxation time is 0.0500 s, so $r=1$ requires $k$ = 20 s⁻¹. This corresponds to a flux of 4.00 × 10²¹ m⁻² s⁻¹ and a crossover pressure $p_*$ = 0.468 Pa. The heat at saturation is $Q$ = 3.20 × 10⁻⁷ J, and the loss-free rise is $Q/C$ = 0.320 K.

The pulse has $d$ = 10, which exceeds $s_m=1$, so (4) applies. The peak comes at $t_m=\tau$ and has the height $Q/(eC)$ = 0.118 K. The deficit is 63.2 %. Of the total heat, 36.8 % is still unreleased at the peak and 26.4 % has gone to the bath.

Read as an energy, the peak gives an apparent heat of 0.368 eV per site. The area is 0.0160 K s and gives 0.99995 eV per site, the difference from the assumed $q$ being due to the sites left free.

Next I halve and double the pressure at fixed pulse length. The pulse outlasts the peak in all three cases.

| $p/p_*=r$ | $t_m$ (s) | $\Delta T_m$ (K) | $I$ (K s) | Fraction of sites left free |
|---|---|---|---|---|
| 1/2 | 0.0693 | 0.0801 | 0.0159 | 0.00674 |
| 1 | 0.0500 | 0.118 | 0.0160 | 4.54 × 10⁻⁵ |
| 2 | 0.0347 | 0.160 | 0.0160 | 2.06 × 10⁻⁹ |

Across this fourfold range of pressure the peak doubles, from $Q/(4C)$ to $Q/(2C)$. The area, and with it the amount of precursor bound, changes by 0.678 %.

At the match, a tolerance $\eta$ = 0.01 requires $w$ = 6.64, a window of 0.332 s. With the stored heat added, the window shortens to 0.230 s. Both windows end within the pulse, as (14) requires.

To bring the peak deficit down to 0.1, I have to raise $r$ by the factor 34.6. I can do so by raising the pressure to 16.2 Pa, which gives a peak of 0.288 K. Dividing $G$ by the same factor at $p_*$ gives the same peak and lengthens $\tau$ to 1.73 s. Multiplying $C$ by that factor gives the same deficit with a peak of 0.00832 K, lower than that of the matched sensor. In the last two cases the peak moves to 0.183 s and still falls within the pulse.